# Equilibrium vacancies: concentration law, supercell formation energy and length expansion: test program

```python
"""Vacancy equilibrium, supercell formation energy and length expansion.

Results under test
  atoms conserved:    c = exp(-Gf/kT), c = vacancies / lattice sites
  atom reservoir:     c/(1-c) = exp(-Gstar/kT), Gstar = Gf + mu - g0
  supercell:          Ef = E(N-1 atoms) - (N-1)/N * E(N atoms)
  length expansion:   c = 1 - ((1+da/a0)/(1+dL/L0))**3 ~ 3*(dL/L0 - da/a0)
Gf: formation free energy with the atom returned to perfect crystal;
mu: actual chemical potential of an atom; g0: its perfect-crystal value;
a: lattice parameter; L: specimen length. Energies in eV, lengths in angstrom.
Model: E = sum_i [sum_j rep(r_ij) - sqrt(sum_j hop(r_ij))], fcc lattice.
"""
import itertools
import numpy as np
from scipy import constants
from scipy.optimize import brentq, minimize, minimize_scalar
from scipy.special import gammaln, logsumexp

K_B = constants.k / constants.e
EV_PER_A3_IN_GPA = constants.e / 1e-30 / 1e9

# ---------- statistics of non-interacting vacancies ----------
x = 0.1                       # exp(-Gf/kT), large so that the two laws differ


def fixed_atom_sum(atoms):
    """Sum over vacancy numbers at a fixed number of atoms."""
    n = np.arange(0, 8000)
    log_weight = (gammaln(atoms + n + 1) - gammaln(atoms + 1)
                  - gammaln(n + 1) + n * np.log(x))
    log_z = logsumexp(log_weight)
    return log_z, np.sum(n * np.exp(log_weight - log_z))


def fixed_site_fraction(boltzmann, sites=12):
    """Vacancy fraction from all filled/empty configurations."""
    z = total = 0.0
    for configuration in itertools.product((0, 1), repeat=sites):
        empty = sum(configuration)
        weight = boltzmann ** empty
        z += weight
        total += empty * weight
    return total / z / sites


atoms = 20000
log_z, mean_n = fixed_atom_sum(atoms)
log_z_next, _ = fixed_atom_sum(atoms + 1)
c_atoms = mean_n / (atoms + mean_n)
mu_shift = -(log_z_next - log_z)                 # (mu - g0)/kT
c_perfect_reservoir = fixed_site_fraction(x)
c_actual_reservoir = fixed_site_fraction(x * np.exp(-mu_shift))
assert abs(c_atoms - x) < 2 / atoms              # finite-size error ~ 1/atoms
assert abs(mu_shift - np.log(1 - x)) < 1e-7
assert abs(c_perfect_reservoir / (1 - c_perfect_reservoir) - x) < 1e-12
assert abs(c_actual_reservoir - c_atoms) < 2 / atoms

# ---------- many-body model potential ----------
A_REP, XI, P_REP, Q_HOP, R0, R_CUT = 0.1, 1.2, 10.0, 2.5, 2.5, 4.6
R_LIST = R_CUT + 0.4


def pair_terms(r):
    """Repulsion and squared hopping with their derivatives."""
    inside = r < R_CUT
    x6 = (r / R_CUT) ** 6
    s = np.where(inside, (1 - x6) ** 2, 0.0)
    ds = np.where(inside, -12 * x6 / r * (1 - x6), 0.0)
    rep = A_REP * np.exp(-P_REP * (r / R0 - 1))
    hop = XI ** 2 * np.exp(-2 * Q_HOP * (r / R0 - 1))
    return (rep * s, rep * (ds - P_REP / R0 * s),
            hop * s, hop * (ds - 2 * Q_HOP / R0 * s))


def find_pairs(pos, box):
    i, j = np.triu_indices(len(pos), 1)
    d = pos[j] - pos[i]
    image = -np.round(d / box)
    keep = np.linalg.norm(d + image * box, axis=1) < R_LIST
    return i[keep], j[keep], image[keep]


def energy_terms(pos, box, pairs):
    """Energy, gradient and sum of r*dE/dr."""
    i, j, image = pairs
    count = len(pos)
    d = pos[j] - pos[i] + image * box
    r = np.linalg.norm(d, axis=1)
    rep, drep, hop, dhop = pair_terms(r)
    rho = (np.bincount(i, hop, minlength=count)
           + np.bincount(j, hop, minlength=count))
    root = np.sqrt(rho)
    slope = 2 * drep - 0.5 * (1 / root[i] + 1 / root[j]) * dhop
    f = (slope / r)[:, None] * d
    grad = np.column_stack([
        np.bincount(j, f[:, k], minlength=count)
        - np.bincount(i, f[:, k], minlength=count) for k in range(3)])
    return 2 * rep.sum() - root.sum(), grad, np.sum(slope * r)


def energy(pos, box):
    return energy_terms(pos, box, find_pairs(pos, box))[0]


def fcc_sites(nx, ny, layers):
    """Integer fcc coordinates in units of a/2."""
    return np.array([s for s in itertools.product(
        range(2 * nx), range(2 * ny), range(layers)) if sum(s) % 2 == 0])


def cubic_cell(m, a):
    return fcc_sites(m, m, 2 * m) * a / 2, np.full(3, m * a)


def relax(pos, box, free_volume):
    """Relax atoms and, if asked, the isotropic size of the box."""
    pairs = find_pairs(pos, box)
    scale = 3 * np.sqrt(len(pos))

    def objective(v):
        eta = 1 + (v[-1] / scale if free_volume else 0.0)
        e, g, w = energy_terms(eta * v[:-1].reshape(-1, 3), eta * box, pairs)
        last = w / eta / scale if free_volume else 0.0
        return e, np.append(eta * g.ravel(), last)

    result = minimize(objective, np.append(pos.ravel(), 0.0), jac=True,
                      method="L-BFGS-B",
                      options=dict(ftol=1e-15, gtol=1e-6, maxiter=2000))
    e, g = objective(result.x)
    assert np.max(np.abs(g)) < 1e-4
    eta = 1 + (result.x[-1] / scale if free_volume else 0.0)
    new_pos = eta * result.x[:-1].reshape(-1, 3)
    assert np.max(np.linalg.norm(new_pos - pos, axis=1)) < 0.2
    return e, new_pos, eta * box


def cell_virial(a):
    pos, box = cubic_cell(3, a)
    return energy_terms(pos, box, find_pairs(pos, box))[2]


a0 = brentq(cell_virial, 3.4, 3.8, xtol=1e-13)
site_volume = a0 ** 3 / 4
pos108, box108 = cubic_cell(3, a0)
e_atom = energy(pos108, box108) / 108

# gradient against a finite difference on a distorted cell
shaken = pos108 + np.random.default_rng(1).normal(0, 0.03, pos108.shape)
pairs = find_pairs(shaken, box108)
step = np.zeros_like(shaken)
step[7, 1] = 1e-4
numeric = (energy_terms(shaken + step, box108, pairs)[0]
           - energy_terms(shaken - step, box108, pairs)[0]) / 2e-4
assert abs(numeric - energy_terms(shaken, box108, pairs)[1][7, 1]) < 1e-5

# bulk modulus from the energy-volume curve
h = 3e-3
e_curve = [energy(pos108 * f, box108 * f)
           for f in ((1 - h) ** (1 / 3), 1.0, (1 + h) ** (1 / 3))]
volume108 = 108 * site_volume
bulk_modulus = (e_curve[0] - 2 * e_curve[1] + e_curve[2]) / h ** 2 / volume108

# ---------- supercell formation energies ----------
rows = []
for m in (3, 4, 5):
    pos, box = cubic_cell(m, a0)
    sites = len(pos)
    e_perfect = energy(pos, box)
    reference = (sites - 1) / sites * e_perfect
    e_rigid = energy(pos[1:], box)
    e_fixed, _, _ = relax(pos[1:], box, False)
    e_free, pos_free, box_free = relax(pos[1:], box, True)
    v_rel = np.prod(box_free) - np.prod(box)
    rows.append((sites, e_rigid - reference, e_fixed - reference,
                 e_free - reference, v_rel))
    if m == 3:
        removal_energy = e_rigid - e_perfect
        e_perfect108, e_rigid108 = e_perfect, e_rigid
        bragg_pos, bragg_box = pos_free, box_free

# atom-conserving balance between slabs, with no bulk reference energy
slab_sites = fcc_sites(3, 3, 11)
thick_sites = fcc_sites(3, 3, 12)
slab_box = np.array([3 * a0, 3 * a0, 22 * a0 / 2])
per_layer = len(thick_sites) - len(slab_sites)
middle = np.flatnonzero(slab_sites[:, 2] == 5)[0]
slab = slab_sites * a0 / 2
e_slab = energy(slab, slab_box)
e_slab_vacancy = energy(np.delete(slab, middle, axis=0), slab_box)
e_growth = (energy(thick_sites * a0 / 2, slab_box) - e_slab) / per_layer
ef_slab = e_slab_vacancy - e_slab + e_growth
assert abs(ef_slab - rows[0][1]) < 1e-8
assert abs(e_growth - e_atom) < 1e-8

# fixed volume against zero pressure
excess = [row[2] - row[3] for row in rows]
elastic = [bulk_modulus * row[4] ** 2 / (2 * row[0] * site_volume)
           for row in rows]
for direct, predicted in zip(excess, elastic):
    assert abs(direct / predicted - 1) < 0.10    # vacancy softens the cell
assert abs(excess[0] / excess[2] / (500 / 108) - 1) < 0.10
assert all(row[3] < row[2] < row[1] for row in rows)
assert max(r[3] for r in rows) - min(r[3] for r in rows) < 0.02

# ---------- length and lattice parameter of the relaxed vacancy cell ----------
repeats = 40
x_atoms = (bragg_pos[:, 0][None, :]
           + bragg_box[0] * np.arange(repeats)[:, None]).ravel()


def minus_intensity(ratio):
    """Negative (400) diffraction intensity for lattice parameter ratio*a0."""
    phase = 2 * np.pi * 4 / (ratio * a0) * x_atoms
    return -(np.cos(phase).sum() ** 2 + np.sin(phase).sum() ** 2)


grid = np.linspace(0.99, 1.01, 801)
best = grid[np.argmin([minus_intensity(g) for g in grid])]
peak = minimize_scalar(minus_intensity, bounds=(best - 5e-5, best + 5e-5),
                       method="bounded", options=dict(xatol=1e-11)).x
strain_a = peak - 1
strain_l = (np.prod(bragg_box) / 107 / site_volume) ** (1 / 3) - 1
c_counted = 1 / 108
c_exact = 1 - ((1 + strain_a) / (1 + strain_l)) ** 3
c_linear = 3 * (strain_l - strain_a)
assert abs(c_exact / c_counted - 1) < 1e-3       # finite Bragg-peak width
assert abs(c_linear / c_counted - 1) < 0.02      # second order in strain

# ---------- worked example ----------
ef = rows[-1][3]
entropy_in_k = 2.0
temperatures = (800.0, 1000.0, 1200.0)
fractions = [np.exp(entropy_in_k - ef / (K_B * t)) for t in temperatures]
c_hot = fractions[-1]
odds_hot = c_hot / (1 + c_hot)                   # Gf used in the odds law
lattice_strain = 0.02
length_strain = (1 + lattice_strain) * (1 - c_hot) ** (-1 / 3) - 1
c_hot_linear = 3 * (length_strain - lattice_strain)
assert abs(c_hot_linear / c_hot - (1 + lattice_strain)) < 2 * c_hot + 1e-9

print(f"Statistics test, exp(-Gf/kT): {x:.4f}")
print(f"  c, atoms conserved: {c_atoms:.5f}")
print(f"  (mu-g0)/kT, atoms conserved: {mu_shift:.5f}")
print(f"  c, reservoir at g0: {c_perfect_reservoir:.5f}")
print(f"  c, reservoir at actual mu: {c_actual_reservoir:.5f}")
print(f"Potential: A = {A_REP} eV, xi = {XI} eV, p = {P_REP}, q = {Q_HOP}")
print(f"  r0 = {R0} angstrom, cutoff = {R_CUT} angstrom")
print(f"Lattice parameter a0: {a0:.5f} angstrom")
print(f"Volume per site: {site_volume:.4f} angstrom^3")
print(f"Energy per atom: {e_atom:.5f} eV")
print(f"Bulk modulus: {bulk_modulus * EV_PER_A3_IN_GPA:.1f} GPa")
print(f"E(108 atoms), perfect: {e_perfect108:.5f} eV")
print(f"E(107 atoms), unrelaxed: {e_rigid108:.5f} eV")
print(f"(107/108)*E(108 atoms): {107 / 108 * e_perfect108:.5f} eV")
print(f"Removal energy E(107)-E(108): {removal_energy:.5f} eV")
print(f"Unrelaxed Ef from slab balance: {ef_slab:.5f} eV")
print(f"Energy per atom of added slab layer: {e_growth:.5f} eV")
for row, direct, predicted in zip(rows, excess, elastic):
    print(f"Cell with {row[0]} sites:")
    print(f"  Ef unrelaxed: {row[1]:.5f} eV")
    print(f"  Ef relaxed, fixed volume: {row[2]:.5f} eV")
    print(f"  Ef relaxed, zero pressure: {row[3]:.5f} eV")
    print(f"  relaxation volume: {row[4] / site_volume:.4f} site volumes")
    print(f"  fixed-volume excess: {1000 * direct:.3f} meV")
    print(f"  B*Vrel^2/(2V): {1000 * predicted:.3f} meV")
print(f"108-site cell, dL/L0 from density: {strain_l:.6e}")
print(f"  da/a0 from Bragg peak: {strain_a:.6e}")
print(f"  c counted: {c_counted:.6f}")
print(f"  c from exact length relation: {c_exact:.6f}")
print(f"  c from linear length relation: {c_linear:.6f}")
print(f"Chosen formation entropy: {entropy_in_k:.1f} k")
for t, c in zip(temperatures, fractions):
    print(f"T = {t:.0f} K: kT = {K_B * t:.6f} eV, c = {c:.4e}")
print(f"1200 K, c if Gf is put in odds law: {odds_hot:.4e}")
print(f"  relative difference of the two: {1 - odds_hot / c_hot:.3e}")
print(f"1200 K, chosen da/a0: {lattice_strain:.4f}")
print(f"  dL/L0: {length_strain:.7f}")
print(f"  dL/L0 - da/a0: {length_strain - lattice_strain:.4e}")
print(f"  c from linear relation: {c_hot_linear:.4e}")
print(f"  linear c / true c: {c_hot_linear / c_hot:.5f}")
print("all tests passed")
```

Running it gives:

```
Statistics test, exp(-Gf/kT): 0.1000
  c, atoms conserved: 0.10000
  (mu-g0)/kT, atoms conserved: -0.10536
  c, reservoir at g0: 0.09091
  c, reservoir at actual mu: 0.10000
Potential: A = 0.1 eV, xi = 1.2 eV, p = 10.0, q = 2.5
  r0 = 2.5 angstrom, cutoff = 4.6 angstrom
Lattice parameter a0: 3.54110 angstrom
Volume per site: 11.1008 angstrom^3
Energy per atom: -2.99861 eV
Bulk modulus: 137.1 GPa
E(108 atoms), perfect: -323.85035 eV
E(107 atoms), unrelaxed: -319.87468 eV
(107/108)*E(108 atoms): -320.85173 eV
Removal energy E(107)-E(108): 3.97567 eV
Unrelaxed Ef from slab balance: 0.97706 eV
Energy per atom of added slab layer: -2.99861 eV
Cell with 108 sites:
  Ef unrelaxed: 0.97706 eV
  Ef relaxed, fixed volume: 0.96248 eV
  Ef relaxed, zero pressure: 0.95968 eV
  relaxation volume: -0.2547 site volumes
  fixed-volume excess: 2.798 meV
  B*Vrel^2/(2V): 2.853 meV
Cell with 256 sites:
  Ef unrelaxed: 0.97706 eV
  Ef relaxed, fixed volume: 0.96132 eV
  Ef relaxed, zero pressure: 0.96013 eV
  relaxation volume: -0.2540 site volumes
  fixed-volume excess: 1.187 meV
  B*Vrel^2/(2V): 1.197 meV
Cell with 500 sites:
  Ef unrelaxed: 0.97706 eV
  Ef relaxed, fixed volume: 0.96089 eV
  Ef relaxed, zero pressure: 0.96028 eV
  relaxation volume: -0.2537 site volumes
  fixed-volume excess: 0.609 meV
  B*Vrel^2/(2V): 0.611 meV
108-site cell, dL/L0 from density: 2.316402e-03
  da/a0 from Bragg peak: -7.861923e-04
  c counted: 0.009259
  c from exact length relation: 0.009258
  c from linear length relation: 0.009308
Chosen formation entropy: 2.0 k
T = 800 K: kT = 0.068939 eV, c = 6.5930e-06
T = 1000 K: kT = 0.086173 eV, c = 1.0690e-04
T = 1200 K: kT = 0.103408 eV, c = 6.8483e-04
1200 K, c if Gf is put in odds law: 6.8436e-04
  relative difference of the two: 6.844e-04
1200 K, chosen da/a0: 0.0200
  dL/L0: 0.0202329
  dL/L0 - da/a0: 2.3295e-04
  c from linear relation: 6.9885e-04
  linear c / true c: 1.02047
all tests passed
```
